# Why a Leaky Capacitor Looks Ferroelectric and Pulse Subtraction Reveals It: a numerical check

```python
"""
Result under test: a leaky linear capacitor driven by V0 sin(w t) shows a closed
charge loop with false remanence sigma*E0/w and false coercive field
E0/sqrt(1+(w*tau)^2), tau = permittivity/sigma. The difference of two equal
pulses (P minus U) removes it, but keeps the 2*Pr of a real ferroelectric.
Symbols: E0 peak field, w angular frequency, sigma conductivity, k relative
permittivity, Pr remanent polarization, Ec coercive field.
Working units: V, cm, s, and charge per area in uC/cm2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, cumulative_trapezoid
from scipy.signal import lsim

# Chosen inputs, rough values for a badly leaking hafnia capacitor
thickness = 10e-7          # cm
k_film = 20.0
sigma = 1e-8               # S/cm
v_peak = 3.0               # V
freq = 1e3                 # Hz
area = 1e-4                # cm2
r_series = 50.0            # ohm
rise = 0.25e-3             # s, rise time and fall time of a triangular pulse
slot = 1e-3                # s, pulse plus waiting time
slow_k, slow_tau = 1.0, 1e-3
pr_true, ec_true = 20.0, 1e6   # uC/cm2, V/cm
leak_coupling = 0.1
temperature = 300.0

eps0_cm = const.epsilon_0 / 100
e_peak = v_peak / thickness
omega = 2 * np.pi * freq
cap = k_film * eps0_cm / thickness * 1e6       # uF/cm2
leak_g = sigma / thickness * 1e6               # uS/cm2
series_g = 1e6 / (r_series * area)             # uS/cm2
j_peak = sigma * e_peak                        # A/cm2
tau = k_film * eps0_cm / sigma


def linear_charge(time, voltage, extra_k=0.0):
    """Charge drawn from the source: series resistor, leaky capacitor and an
    optional slowly relaxing branch; exact for piecewise linear voltage."""
    c_slow = extra_k * eps0_cm / thickness * 1e6
    g_slow = c_slow / slow_tau
    a = np.array([[-(series_g + leak_g + g_slow) / cap, g_slow / cap, 0.0],
                  [1 / slow_tau, -1 / slow_tau, 0.0],
                  [-series_g, 0.0, 0.0]])
    b = np.array([[series_g / cap], [0.0], [series_g]])
    out = lsim((a, b, np.array([[0.0, 0.0, 1.0]]), np.array([[0.0]])),
               voltage, time)
    return np.ravel(out[1])


def sine_loop(f):
    """Second period of the driven circuit: voltage and centred charge."""
    t = np.linspace(0, 2 / f, 8001)
    v = v_peak * np.sin(2 * np.pi * f * t)
    q = linear_charge(t, v)[4000:]
    return v[4000:], q - (q.max() + q.min()) / 2


def pulse_train(t):
    """Negative preset, then P, U, N, D."""
    signs = np.array([-1, 1, 1, -1, -1])
    number = np.minimum((np.asarray(t) / slot).astype(int), 4)
    local = t - number * slot
    return signs[number] * v_peak * np.maximum(0, 1 - np.abs(local - rise) / rise)


# False loop read from the simulated circuit
v_loop, q_loop = sine_loop(freq)
pr_read = (q_loop[2000] - q_loop[0]) / 2
vc_read = np.interp(0.0, q_loop[:1001], v_loop[:1001])
v_at_qmax = v_loop[np.argmax(q_loop)]
loop_area = np.sum((v_loop[1:] + v_loop[:-1]) / 2 * np.diff(q_loop))

pr_app = j_peak / omega * 1e6
wt = omega * tau
ec_app = e_peak / np.sqrt(1 + wt**2)
# remanence from the delay of the capacitive charge by the series resistor; the
# voltage lost in the resistor, left out here, cancels most of it at 1 kHz
series_pr = cap * v_peak * omega * cap * 1e-6 * r_series * area
assert abs(pr_read / (pr_app + series_pr) - 1) < 2e-4
assert abs(vc_read / (ec_app * thickness) - 1) < 3e-4
assert abs(v_at_qmax - v_peak * wt / np.sqrt(1 + wt**2)) < 5e-3  # grid spacing
assert abs(loop_area / (np.pi * v_peak * pr_app) - 1) < 3e-4
ellipse = (v_loop / v_peak)**2 + ((q_loop - cap * v_loop) / pr_app)**2
assert np.max(np.abs(ellipse - 1)) < 1e-3

v_fast, q_fast = sine_loop(10 * freq)
pr_fast = (q_fast[2000] - q_fast[0]) / 2
assert abs(pr_fast / (pr_app / 10 + 10 * series_pr) - 1) < 2e-4

# Leakage half as strong for negative voltage: the loop no longer closes
t_period = np.linspace(0, 1 / freq, 4001)
s_wave = np.sin(omega * t_period)
uneven = j_peak * s_wave * np.where(s_wave > 0, 1.0, 0.5)
gap = 1e6 * np.trapezoid(uneven, t_period) if hasattr(np, "trapezoid") \
    else 1e6 * np.trapz(uneven, t_period)
assert abs(gap / (0.5 * 2 * pr_app) - 1) < 1e-5

# Pulse train on the linear film
t_train = np.linspace(0, 5 * slot, 10001)
v_train = pulse_train(t_train)
q_slots = np.diff(linear_charge(t_train, v_train)[::2000])
q_p, q_u, q_n, q_d = q_slots[1:]
assert abs(q_p / (j_peak * rise * 1e6) - 1) < 1e-3
assert abs(q_p - q_u) < 1e-6 and abs(q_n - q_d) < 1e-6

# Same train with a slowly relaxing part: subtraction is no longer complete
slow_slots = np.diff(linear_charge(t_train, v_train, slow_k)[::2000])
slow_residue = slow_slots[1] - slow_slots[2]
decay = np.exp(-slot / slow_tau)
one_pulse = quad(lambda t: (1 - abs(t - rise) / rise)
                 * np.exp(-(slot - t) / slow_tau) / slow_tau,
                 0, 2 * rise, points=[rise])[0] * slow_k * eps0_cm * e_peak * 1e6
assert abs(slow_residue / ((1 - decay) * (2 - decay) * one_pulse) - 1) < 2e-3


def ferro_charge(time, voltage, coupling=0.0):
    """Leaky capacitor plus a square ferroelectric element that starts down."""
    field = voltage / thickness
    state = np.empty(len(field))
    now = -1.0
    for i, e in enumerate(field):
        if e >= ec_true:
            now = 1.0
        elif e <= -ec_true:
            now = -1.0
        state[i] = now
    leak = sigma * field * (1 + coupling * state) * 1e6
    return (cap * voltage + pr_true * state
            + cumulative_trapezoid(leak, time, initial=0))


t_fine = np.linspace(0, 5 * slot, 100001)
v_fine = pulse_train(t_fine)
f_slots = np.diff(ferro_charge(t_fine, v_fine)[::20000])
ferro_diff = f_slots[1] - f_slots[2]
assert abs(ferro_diff - 2 * pr_true) < 1e-6
assert abs(f_slots[3] - f_slots[4] + 2 * pr_true) < 1e-6
t_sine = np.linspace(0, 2 / freq, 8001)
q_sine = ferro_charge(t_sine, v_peak * np.sin(omega * t_sine))
ferro_read = (q_sine[6000] - q_sine[4000]) / 2
assert abs(ferro_read - pr_true - pr_app) < 1e-4
c_slots = np.diff(ferro_charge(t_fine, v_fine, leak_coupling)[::20000])
state_residue = c_slots[1] - c_slots[2] - 2 * pr_true
state_formula = -leak_coupling * sigma * ec_true**2 * rise / e_peak * 1e6
assert abs(state_residue - state_formula) < 5e-4   # one time step at switching

# Poole-Frenkel leakage with the same peak current
e_si = e_peak * 100
k_optical = 4.0
lowering = np.sqrt(const.e * e_si / (np.pi * const.epsilon_0 * k_optical))  # eV
radius = np.linspace(0.2e-9, 5e-9, 200001)
trap_edge = np.max(-const.e / (4 * np.pi * const.epsilon_0 * k_optical * radius)
                   - e_si * radius)
assert abs(-trap_edge / lowering - 1) < 1e-6
steep = lowering * const.e / (const.k * temperature)


def pf_current(v):
    x = abs(v) / v_peak
    return 1e6 * j_peak * (v / v_peak) * np.exp(steep * (np.sqrt(x) - 1))


def pf_charge(drive, edges):
    """Source charge at the given times, with the series resistor included."""
    y, charge = np.zeros(2), [0.0]

    def rate(t, u):
        j = pf_current(u[0])
        return [((drive(t) - u[0]) * series_g - j) / cap, j]
    for start, stop in zip(edges[:-1], edges[1:]):
        sol = solve_ivp(rate, (start, stop), y, method="Radau",
                        rtol=1e-7, atol=1e-9, max_step=1e-5)
        assert sol.success
        y = sol.y[:, -1]
        charge.append(cap * y[0] + y[1])
    return np.array(charge)


pf_sine = pf_charge(lambda t: v_peak * np.sin(omega * t),
                    [0, 0.5 / freq, 1 / freq])
pf_pr = quad(lambda t: pf_current(v_peak * np.sin(omega * t)),
             0, 0.5 / freq, points=[0.25 / freq])[0] / 2
assert abs((pf_sine[1] - pf_sine[0]) / 2 - pf_pr) < 2e-3
assert abs(pf_sine[2] - pf_sine[0]) < 2e-3
pf_slots = np.diff(pf_charge(lambda t: float(pulse_train(t)),
                             [0, slot, 2 * slot, 3 * slot]))
pf_diff = pf_slots[1] - pf_slots[2]
assert pf_slots[1] > 0.5 and abs(pf_diff) < 1e-3   # solver accuracy

# Fowler-Nordheim tunnelling, rough barrier and mass
barrier_ev, mass_ratio = 2.0, 0.2
barrier, mass = barrier_ev * const.e, mass_ratio * const.m_e
exponent = 4 * np.sqrt(2 * mass) * barrier**1.5 / (3 * const.hbar * const.e * e_si)
path = barrier / (const.e * e_si)
wkb = 2 * path * quad(lambda s: np.sqrt(2 * mass * barrier * (1 - s))
                      / const.hbar, 0, 1)[0]
assert abs(wkb / exponent - 1) < 1e-6 and path < thickness / 100
j_tunnel = (const.e**3 * e_si**2 / (8 * np.pi * const.h * barrier * mass_ratio)
            * np.exp(-exponent)) / 1e4

# Self-heating of a disc of equal area on silicon, rough conductivity
k_silicon = 1.5            # W/(cm K)
power = v_peak * j_peak / 2
heating = power * np.sqrt(area / np.pi) / k_silicon
breakdown = 5e6            # V/cm, rough

print(f"film thickness = {thickness*1e7:.0f} nm, relative permittivity = {k_film:.0f}")
print(f"conductivity = {sigma:.1e} S/cm, electrode area = {area:.1e} cm2")
print(f"drive amplitude = {v_peak:.1f} V, frequency = {freq/1e3:.0f} kHz")
print(f"peak field = {e_peak/1e6:.2f} MV/cm")
print(f"angular frequency = {omega:.1f} 1/s")
print(f"capacitance = {cap*area*1e6:.1f} pF")
print(f"leakage resistance = {1/(leak_g*area):.3f} Mohm")
print(f"peak leakage current density = {j_peak:.4f} A/cm2")
print(f"relaxation time tau = {tau*1e6:.1f} us, omega*tau = {wt:.4f}")
print(f"peak capacitive charge = {cap*v_peak:.3f} uC/cm2")
print(f"false remanence, formula = {pr_app:.4f} uC/cm2")
print(f"false remanence, read from circuit loop = {pr_read:.4f} uC/cm2")
print(f"false coercive field, formula = {ec_app/1e6:.4f} MV/cm")
print(f"false coercive field, circuit loop = {vc_read/thickness/1e6:.4f} MV/cm")
print(f"voltage at largest charge, circuit loop = {v_at_qmax:.3f} V")
print(f"loop area (heat per cycle) = {loop_area:.2f} uJ/cm2")
print(f"false remanence at {freq/100:.0f} kHz, circuit loop = {pr_fast:.4f} uC/cm2")
print(f"gap per cycle, negative leakage halved = {gap:.3f} uC/cm2")
print(f"pulse rise time = {rise*1e3:.2f} ms, slot length = {slot*1e3:.1f} ms")
print(f"linear film, charge in P = {q_p:.4f} uC/cm2")
print(f"linear film, charge in U = {q_u:.4f} uC/cm2")
print(f"linear film, |P-U| below 1e-6 uC/cm2: {abs(q_p-q_u) < 1e-6}")
print(f"linear film, charge in N = {q_n:.4f}, in D = {q_d:.4f} uC/cm2")
print(f"ferroelectric input: Pr = {pr_true:.1f} uC/cm2, Ec = {ec_true/1e6:.1f} MV/cm")
print(f"ferroelectric + leak, remanence read from sine = {ferro_read:.3f} uC/cm2")
print(f"ferroelectric + leak, charge in P = {f_slots[1]:.3f} uC/cm2")
print(f"ferroelectric + leak, charge in U = {f_slots[2]:.3f} uC/cm2")
print(f"ferroelectric + leak, P-U = {ferro_diff:.3f} uC/cm2")
print(f"slow part: permittivity = {slow_k:.1f}, time = {slow_tau*1e3:.1f} ms")
print(f"slow part: left by one pulse b = {one_pulse:.5f} uC/cm2, a = {decay:.4f}")
print(f"slow part: residue in P-U = {slow_residue:.5f} uC/cm2")
print(f"state-dependent leakage: g = {leak_coupling:.2f}")
print(f"state-dependent leakage: change of P-U = {state_residue:.4f} uC/cm2")
print(f"Poole-Frenkel: optical permittivity = {k_optical:.1f}, T = {temperature:.0f} K")
print(f"Poole-Frenkel: barrier lowering at peak = {lowering:.3f} eV = {steep:.1f} kT")
print(f"Poole-Frenkel: false remanence, same peak current = {pf_pr:.3f} uC/cm2")
print(f"Poole-Frenkel: charge in P = {pf_slots[1]:.3f}, in U = {pf_slots[2]:.3f} uC/cm2")
print(f"tunnelling: rough barrier = {barrier_ev:.1f} eV, mass = {mass_ratio:.1f} m_e")
print(f"tunnelling: peak current density = {j_tunnel:.1e} A/cm2")
print(f"series resistance = {r_series:.0f} ohm, remanence from capacitive delay alone = {series_pr:.1e} uC/cm2")
print(f"self-heating: mean power = {power:.3f} W/cm2, rise = {heating:.1e} K")
print(f"rough breakdown field = {breakdown/1e6:.1f} MV/cm, used = {e_peak/breakdown:.2f}")
print("tests ok")
```

It prints:

```
film thickness = 10 nm, relative permittivity = 20
conductivity = 1.0e-08 S/cm, electrode area = 1.0e-04 cm2
drive amplitude = 3.0 V, frequency = 1 kHz
peak field = 3.00 MV/cm
angular frequency = 6283.2 1/s
capacitance = 177.1 pF
leakage resistance = 1.000 Mohm
peak leakage current density = 0.0300 A/cm2
relaxation time tau = 177.1 us, omega*tau = 1.1127
peak capacitive charge = 5.313 uC/cm2
false remanence, formula = 4.7746 uC/cm2
false remanence, read from circuit loop = 4.7747 uC/cm2
false coercive field, formula = 2.0054 MV/cm
false coercive field, circuit loop = 2.0055 MV/cm
voltage at largest charge, circuit loop = 2.232 V
loop area (heat per cycle) = 45.00 uJ/cm2
false remanence at 10 kHz, circuit loop = 0.4804 uC/cm2
gap per cycle, negative leakage halved = 4.775 uC/cm2
pulse rise time = 0.25 ms, slot length = 1.0 ms
linear film, charge in P = 7.4996 uC/cm2
linear film, charge in U = 7.4996 uC/cm2
linear film, |P-U| below 1e-6 uC/cm2: True
linear film, charge in N = -7.4996, in D = -7.4996 uC/cm2
ferroelectric input: Pr = 20.0 uC/cm2, Ec = 1.0 MV/cm
ferroelectric + leak, remanence read from sine = 24.775 uC/cm2
ferroelectric + leak, charge in P = 47.500 uC/cm2
ferroelectric + leak, charge in U = 7.500 uC/cm2
ferroelectric + leak, P-U = 40.000 uC/cm2
slow part: permittivity = 1.0, time = 1.0 ms
slow part: left by one pulse b = 0.03153 uC/cm2, a = 0.3679
slow part: residue in P-U = 0.03253 uC/cm2
state-dependent leakage: g = 0.10
state-dependent leakage: change of P-U = -0.0833 uC/cm2
Poole-Frenkel: optical permittivity = 4.0, T = 300 K
Poole-Frenkel: barrier lowering at peak = 0.657 eV = 25.4 kT
Poole-Frenkel: false remanence, same peak current = 1.606 uC/cm2
Poole-Frenkel: charge in P = 1.051, in U = 1.051 uC/cm2
tunnelling: rough barrier = 2.0 eV, mass = 0.2 m_e
tunnelling: peak current density = 1.1e-05 A/cm2
series resistance = 50 ohm, remanence from capacitive delay alone = 3.0e-04 uC/cm2
self-heating: mean power = 0.045 W/cm2, rise = 1.7e-04 K
rough breakdown field = 5.0 MV/cm, used = 0.60
tests ok
```
